# Energy Alone Does Not Permit Impact Ionization in Massive Dirac Bands: test program

```python
# Result under test: in symmetric massive Dirac bands +-sqrt(D^2+(hbar v k)^2)
# one conduction electron cannot create an electron-hole pair while conserving
# energy and momentum. The least energy shortfall is
#   sqrt(9 D^2+(hbar v k)^2) - sqrt(D^2+(hbar v k)^2) > 0.
# Symbols: D = half_gap (eV), hv = hbar*v (eV nm), k = wave number (1/nm),
# bond = honeycomb bond length (nm). Mismatch = final minus initial energy.
# Limits of the model are sized for gapped graphene on hexagonal boron nitride.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize

# Rough typical inputs
gap = 0.040                  # eV
half_gap = gap / 2
velocity = 1.0e6             # m/s
bond = 0.142                 # nm
moire_period = 14.0          # nm
kappa = 4.0                  # effective dielectric constant
temperature = 10.0           # K
field_MV_cm = 0.001
scattering_time = 1.0e-12    # s
sound_velocity = 2.0e4       # m/s
hbar_eV = const.hbar / const.e
hv = hbar_eV * velocity * 1e9
force = field_MV_cm * 1e8 * 1e-9     # eV/nm


def dirac_bands(k, mass=half_gap):
    """Valence and conduction energies from the 2x2 Dirac Hamiltonian."""
    c = hv * (k[0] - 1j * k[1])
    return np.linalg.eigvalsh(np.array([[mass, c], [np.conj(c), -mass]]))


def parabolic_bands(k):
    e = half_gap + (hv * np.hypot(k[0], k[1]))**2 / (2 * half_gap)
    return -e, e


hopping = 2 * hv / (3 * bond)
neighbours = bond * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                              [-np.sqrt(3) / 2, -0.5]])
K_point = np.array([4 * np.pi / (3 * np.sqrt(3) * bond), 0.0])


def lattice_bands(k, mass=half_gap):
    """Honeycomb tight-binding bands; k is measured from the K point."""
    c = hopping * np.sum(np.exp(1j * neighbours @ (K_point + k)))
    return np.linalg.eigvalsh(np.array([[mass, c], [np.conj(c), -mass]]))


def least_mismatch(bands, start, total=None, scale=half_gap):
    """Minimize the mismatch over all final momenta in the plane.
    total is the momentum left to the two electrons and the hole."""
    start = np.array(start, float)
    total = start if total is None else np.array(total, float)
    across = np.array([-total[1], total[0]])
    initial = bands(start)[1]

    def mismatch(z):
        k1 = z[0] * total + z[1] * across
        k2 = z[2] * total + z[3] * across
        valence = bands(k1 + k2 - total)[0]
        return (bands(k1)[1] + bands(k2)[1] - valence - initial) / scale

    guesses = [(0.10, 0.03, 0.15, -0.02), (0.20, 0.05, 0.55, -0.05),
               (0.45, 0.02, 0.40, 0.05)]
    runs = [minimize(mismatch, g, method="BFGS") for g in guesses]
    best = min(runs, key=lambda r: r.fun)
    return best.fun * scale, best.x


def energy(k):
    return np.sqrt(half_gap**2 + (hv * k)**2)


def shortfall(k):
    return 8 * half_gap**2 / (np.sqrt(9 * half_gap**2 + (hv * k)**2) + energy(k))


def wave_number(kinetic):
    return np.sqrt((kinetic + half_gap)**2 - half_gap**2) / hv


# Bound: random events, with energies from batch diagonalization
rng = np.random.default_rng(4)
count = 20000


def random_momenta():
    size = 10**rng.uniform(-2, 2, count) * half_gap / hv
    angle = rng.uniform(0, 2 * np.pi, count)
    return np.stack([size * np.cos(angle), size * np.sin(angle)], axis=1)


def batch_bands(k):
    h = np.zeros((len(k), 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = half_gap, -half_gap
    h[:, 0, 1] = hv * (k[:, 0] - 1j * k[:, 1])
    h[:, 1, 0] = np.conj(h[:, 0, 1])
    return np.linalg.eigvalsh(h)


k1, k2, valence_k = random_momenta(), random_momenta(), random_momenta()
start_k = k1 + k2 - valence_k
event_mismatch = (batch_bands(k1)[:, 1] + batch_bands(k2)[:, 1]
                  - batch_bands(valence_k)[:, 0] - batch_bands(start_k)[:, 1])
bound = shortfall(np.linalg.norm(start_k, axis=1))
assert np.all(event_mismatch >= bound - 1e-11)

# Attained minimum: unconstrained search in the plane
ratios = [1, 3, 10, 30]
for ratio in ratios:
    k = wave_number(ratio * gap)
    found, shares = least_mismatch(dirac_bands, [k, 0])
    assert abs(found - shortfall(k)) < 1e-4 * half_gap
    if ratio == 3:
        assert np.allclose(shares, [1/3, 0, 1/3, 0], atol=2e-3)

# Massless limit: unequal collinear splitting costs nothing
massless = [dirac_bands(np.array([x, 0.0]), 0.0) for x in (1.0, 0.2, 0.5, -0.3)]
assert abs(massless[1][1] + massless[2][1] - massless[3][0]
           - massless[0][1]) < 1e-12

# Parabolic bands do have a threshold
k_parabolic = brentq(lambda k: least_mismatch(parabolic_bands, [k, 0])[0],
                     1.5 * half_gap / hv, 4 * half_gap / hv, xtol=1e-8)
parabolic_threshold = parabolic_bands([k_parabolic, 0])[1] - half_gap
dirac_at_same_k = dirac_bands([k_parabolic, 0])[1] - half_gap
assert abs(parabolic_threshold / gap - 1.5) < 1e-4
assert abs(dirac_at_same_k / half_gap - (np.sqrt(7) - 1)) < 1e-4
assert dirac_at_same_k < gap

# Worked electron
kinetic = 3 * gap
k_example = wave_number(kinetic)
E_example = energy(k_example)
D_example = shortfall(k_example)

# Momentum that a static scatterer or an acoustic phonon must take away
Q_static = k_example - np.sqrt(E_example**2 - 9 * half_gap**2) / hv
relaxed = least_mismatch(dirac_bands, [k_example, 0],
                         [k_example - Q_static, 0])[0]
assert abs(relaxed) < 1e-4 * half_gap
hs = hbar_eV * sound_velocity * 1e9
Q_phonon = brentq(lambda q: np.sqrt(9 * half_gap**2 + (hv * (k_example - q))**2)
                  + hs * q - E_example, 0, k_example)
phonon_check = least_mismatch(dirac_bands, [k_example, 0],
                              [k_example - Q_phonon, 0])[0] + hs * Q_phonon
assert abs(phonon_check) < 1e-4 * half_gap

# Trigonal warping: coefficient, then threshold from K towards Gamma
q = 0.05
warp = (lattice_bands(np.array([-q, 0]), 0.0)[1]
        - lattice_bands(np.array([q, 0]), 0.0)[1]) / (2 * q**2)
assert abs(warp / (hv * bond / 4) - 1) < 2e-3


def lattice_threshold(mass):
    estimate = (16 * mass**2 / (hv**2 * bond))**(1 / 3)

    def bands(k):
        return lattice_bands(k, mass)
    k = brentq(lambda x: least_mismatch(bands, [-x, 0], scale=mass)[0],
               0.8 * estimate, 1.25 * estimate, xtol=1e-6)
    return estimate, k, least_mismatch(bands, [-k, 0], scale=mass)[1]


k_warp_estimate, k_warp, warp_shares = lattice_threshold(half_gap)
small_estimate, small_k, _ = lattice_threshold(half_gap / 4)
assert abs(k_warp / k_warp_estimate - 1) < 0.02
assert abs(small_k / small_estimate - 1) < 0.02
hole_share = 1 - warp_shares[0] - warp_shares[2]
assert abs(hole_share - 0.5) < 0.05
assert least_mismatch(lattice_bands, [k_warp, 0])[0] > 0   # towards M
warp_kinetic = lattice_bands(np.array([-k_warp, 0]))[1] - half_gap
D_lattice = least_mismatch(lattice_bands, [-k_example, 0])[0]
assert D_lattice > 0

# Moire umklapp: one superlattice vector along the electron momentum
G = 4 * np.pi / (np.sqrt(3) * moire_period)
k_umklapp = G / 2 + 4 * half_gap**2 / (hv**2 * G)
k_umklapp_found = brentq(
    lambda k: least_mismatch(dirac_bands, [k, 0], [k - G, 0])[0],
    0.85 * k_umklapp, 1.15 * k_umklapp, xtol=1e-7)
assert abs(k_umklapp_found / k_umklapp - 1) < 1e-4
assert least_mismatch(dirac_bands, [k_example, 0], [k_example - G, 0])[0] > 0

# Exchange: change of the self-energy integral when momentum is split in three
angles = np.linspace(0, 2 * np.pi, 400, endpoint=False)


def exchange_integrand(u):
    kernel = np.cos(angles) / np.sqrt(1 + u * u - 2 * u * np.cos(angles))
    return u * np.mean(kernel) / 2


exchange_log = quad(exchange_integrand, 100, 300)[0]
assert abs(exchange_log / (np.log(3) / 4) - 1) < 1e-3
alpha = const.e**2 / (4 * np.pi * const.epsilon_0 * kappa
                      * const.hbar * velocity)
exchange_extra = alpha * hv * k_example * np.log(3) / 4

# Zener law: integrate i psi' = [[t,d],[d,-t]] psi through the avoided crossing
d, T = 0.5, 30.0


def two_level(t):
    return np.array([[t, d], [d, -t]], complex)


psi0 = np.linalg.eigh(two_level(-T))[1][:, 0]
path = solve_ivp(lambda t, y: -1j * (two_level(t) @ y), (-T, T), psi0,
                 method="DOP853", rtol=1e-8, atol=1e-10)
upper = np.linalg.eigh(two_level(T))[1][:, 1]
jump = abs(np.vdot(upper, path.y[:, -1]))**2
assert abs(jump - np.exp(-np.pi * d**2)) < 1e-3
zener_exponent = np.pi * half_gap**2 / (hv * force)

print("INPUTS (rough typical values)")
print(f"gap Eg = {gap*1e3:.1f} meV; half gap = {half_gap*1e3:.1f} meV")
print(f"velocity = {velocity:.2e} m/s; hbar v = {hv:.4f} eV nm")
print(f"bond length = {bond:.3f} nm; hopping = {hopping:.3f} eV")
print(f"moire period = {moire_period:.1f} nm; dielectric constant = {kappa:.1f}")
print(f"temperature = {temperature:.1f} K; field = {field_MV_cm:.4f} MV/cm")
print(f"scattering time = {scattering_time*1e12:.2f} ps")
print(f"sound velocity = {sound_velocity:.2e} m/s")
print("IDEAL DIRAC BANDS")
print(f"random events tested = {count}")
print(f"smallest event mismatch / its bound = {np.min(event_mismatch/bound):.4f}")
for ratio in ratios:
    value = shortfall(wave_number(ratio * gap)) / gap
    print(f"kinetic energy {ratio:2d} Eg: shortfall = {value:.5f} Eg")
print(f"parabolic threshold = {parabolic_threshold/gap:.4f} Eg")
print(f"Dirac kinetic energy at that momentum = {dirac_at_same_k/gap:.4f} Eg")
print("WORKED ELECTRON")
print(f"kinetic energy = {kinetic*1e3:.2f} meV; E = {E_example*1e3:.2f} meV")
print(f"wave number = {k_example:.5f} 1/nm; hbar v k = {hv*k_example*1e3:.2f} meV")
print(f"least final energy = {(E_example+D_example)*1e3:.2f} meV")
print(f"energy shortfall = {D_example*1e3:.2f} meV = {D_example*const.e:.3e} J")
print("MOMENTUM RELAXATION")
print(f"static scatterer takes Q = {Q_static:.5f} 1/nm; 1/Q = {1/Q_static:.1f} nm")
print(f"acoustic phonon takes Q = {Q_phonon:.5f} 1/nm")
print(f"acoustic phonon energy = {hs*Q_phonon*1e3:.3f} meV")
print("LATTICE AND MOIRE")
print(f"warping coefficient = {warp:.5f} eV nm^2")
print(f"shortfall with warping, K to Gamma = {D_lattice*1e3:.2f} meV")
print(f"warping threshold k: estimate {k_warp_estimate:.4f}, "
      f"lattice {k_warp:.4f} 1/nm")
print(f"warping threshold kinetic energy = {warp_kinetic*1e3:.1f} meV")
print(f"hole share of momentum there = {hole_share:.3f}")
print(f"moire G = {G:.4f} 1/nm; umklapp threshold k = {k_umklapp_found:.4f} 1/nm")
print(f"umklapp threshold kinetic energy = "
      f"{(energy(k_umklapp_found)-half_gap)*1e3:.1f} meV")
print("OTHER NEGLECTED EFFECTS")
print(f"coupling alpha = {alpha:.3f}; exchange (massless, unscreened) adds {exchange_extra*1e3:.2f} meV")
print(f"thermal energy kT = {const.k*temperature/const.e*1e3:.3f} meV")
print(f"thermal energy at 300 K = {const.k*300/const.e*1e3:.2f} meV")
print(f"lifetime broadening hbar/tau = {hbar_eV/scattering_time*1e3:.3f} meV")
print(f"time hbar/shortfall = {hbar_eV/D_example*1e15:.1f} fs")
print(f"ballistic path to kinetic energy = {kinetic/force:.0f} nm")
print(f"path on which field work equals shortfall = {D_example/force:.1f} nm")
print(f"field phase at constant mismatch = {D_example*k_example/force:.1f} rad")
print(f"Zener exponent = {zener_exponent:.2f}; "
      f"probability = {np.exp(-zener_exponent):.2e}")
print(f"two-level test: integrated {jump:.5f}, law {np.exp(-np.pi*d**2):.5f}")
print("all tests passed")
```

Output:

```
INPUTS (rough typical values)
gap Eg = 40.0 meV; half gap = 20.0 meV
velocity = 1.00e+06 m/s; hbar v = 0.6582 eV nm
bond length = 0.142 nm; hopping = 3.090 eV
moire period = 14.0 nm; dielectric constant = 4.0
temperature = 10.0 K; field = 0.0010 MV/cm
scattering time = 1.00 ps
sound velocity = 2.00e+04 m/s
IDEAL DIRAC BANDS
random events tested = 20000
smallest event mismatch / its bound = 1.0000
kinetic energy  1 Eg: shortfall = 0.56155 Eg
kinetic energy  3 Eg: shortfall = 0.27492 Eg
kinetic energy 10 Eg: shortfall = 0.09481 Eg
kinetic energy 30 Eg: shortfall = 0.03277 Eg
parabolic threshold = 1.5000 Eg
Dirac kinetic energy at that momentum = 0.8229 Eg
WORKED ELECTRON
kinetic energy = 120.00 meV; E = 140.00 meV
wave number = 0.21052 1/nm; hbar v k = 138.56 meV
least final energy = 151.00 meV
energy shortfall = 11.00 meV = 1.762e-21 J
MOMENTUM RELAXATION
static scatterer takes Q = 0.01834 1/nm; 1/Q = 54.5 nm
acoustic phonon takes Q = 0.01876 1/nm
acoustic phonon energy = 0.247 meV
LATTICE AND MOIRE
warping coefficient = 0.02337 eV nm^2
shortfall with warping, K to Gamma = 10.08 meV
warping threshold k: estimate 0.4703, lattice 0.4719 1/nm
warping threshold kinetic energy = 296.2 meV
hole share of momentum there = 0.515
moire G = 0.5182 1/nm; umklapp threshold k = 0.2662 1/nm
umklapp threshold kinetic energy = 156.4 meV
OTHER NEGLECTED EFFECTS
coupling alpha = 0.547; exchange (massless, unscreened) adds 20.81 meV
thermal energy kT = 0.862 meV
thermal energy at 300 K = 25.85 meV
lifetime broadening hbar/tau = 0.658 meV
time hbar/shortfall = 59.9 fs
ballistic path to kinetic energy = 1200 nm
path on which field work equals shortfall = 110.0 nm
field phase at constant mismatch = 23.1 rad
Zener exponent = 19.09; probability = 5.11e-09
two-level test: integrated 0.45594, law 0.45594
all tests passed
```
